**Peierls barrier of a domain wall in a discrete quartic chain**

The program relaxes two domain walls of the energy V0 Σ(1−uₙ²)² + (K/2) Σ(uₙ₊₁−uₙ)² by Newton iteration, where uₙ is the polarisation of cell n over its bulk value, V0 the well depth and K the coupling of neighbouring layers. It asserts that the bond-centred wall has only positive Hessian eigenvalues and the site-centred wall exactly one negative eigenvalue, for five ratios K/V0 from 0.1 to 4. At K/V0 = 0.5 it also asserts that random minimisations with the central cell held at zero never fall below the site-wall energy, and that descent from the saddle ends in the two adjacent minima. Further assertions cover the derivatives, the Newton convergence, the weak-coupling series, the continuum wall energy and the depinning force. For V0 = 0.10 eV and K = 0.05 eV the barrier is 0.0588 eV per lateral cell, or 37.7 mJ/m², and the depinning field is 2.3 MV/cm. The output also sizes neglected effects with rough inputs: motion by steps, temperature, tunnelling, depolarisation and breakdown. These show that the rigid barrier is not the activation energy of switching in a film.

## Program and output

```python
"""Peierls barrier of a domain wall in a discrete quartic chain.

Result under test: for the energy (in units of the well depth V0)
    e(u) = sum (1 - u_n^2)^2 + (k/2) sum (u_{n+1} - u_n)^2
the bond-centred wall is a minimum, the site-centred wall is a saddle with one
negative Hessian eigenvalue, and the barrier for moving the wall by one
spacing is e_site - e_bond.
u_n: polarisation of cell n over its bulk value; k = K/V0: coupling ratio;
free chain ends; the wall runs from u = -1 (left) to u = +1 (right).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

rng = np.random.default_rng(4)
HALF = 20
SITES = np.arange(-HALF, HALF + 1)
N = len(SITES)
MID = HALF                       # array index of cell n = 0


def energy(u, k):
    return np.sum((1 - u**2)**2) + 0.5 * k * np.sum(np.diff(u)**2)


def gradient(u, k):
    g = 4 * u * (u**2 - 1)
    d = np.diff(u)
    g[:-1] -= k * d
    g[1:] += k * d
    return g


def hessian(u, k):
    neighbours = np.full(len(u), 2.0)
    neighbours[[0, -1]] = 1.0
    off = np.full(len(u) - 1, -k)
    return (np.diag(12 * u**2 - 4 + k * neighbours)
            + np.diag(off, 1) + np.diag(off, -1))


def newton_wall(centre, k):
    """Plain Newton iteration from a tanh profile; returns wall, residuals."""
    u = np.tanh((SITES - centre) / np.sqrt(k / 2))
    residuals = []
    for _ in range(40):
        g = gradient(u, k)
        residuals.append(np.linalg.norm(g))
        if residuals[-1] < 1e-12:
            return u, residuals
        u = u - np.linalg.solve(hessian(u, k), g)
    raise AssertionError("Newton iteration did not converge")


# ---- derivatives against finite differences --------------------------------
trial = rng.uniform(-1.3, 1.3, N)
h = 1e-5
fd_grad = np.array([(energy(trial + h * e, 0.7) - energy(trial - h * e, 0.7))
                    / (2 * h) for e in np.eye(N)])
fd_hess = np.array([(gradient(trial + h * e, 0.7) - gradient(trial - h * e, 0.7))
                    / (2 * h) for e in np.eye(N)])
assert np.allclose(fd_grad, gradient(trial, 0.7), atol=1e-6)
assert np.allclose(fd_hess, hessian(trial, 0.7), atol=1e-6)

# ---- example: round illustrative parameters, not fitted to a material ------
V0 = 0.10                        # eV per cell, well depth
K = 0.05                         # eV, coupling of neighbouring layers
edge = 0.5e-9                    # m, cubic cell edge
Ps = 0.50                        # C/m2
k = K / V0
site, res_site = newton_wall(0.0, k)
bond, res_bond = newton_wall(0.5, k)
e_site, e_bond = energy(site, k), energy(bond, k)
barrier = e_site - e_bond
eig_site, vec_site = np.linalg.eigh(hessian(site, k))
eig_bond = np.linalg.eigvalsh(hessian(bond, k))
assert eig_bond[0] > 0 and eig_site[0] < 0 < eig_site[1]
assert barrier > 0

# Newton convergence is quadratic, with the constant set by the remainder
for res, eig in ((res_site, eig_site), (res_bond, eig_bond)):
    lam = np.min(np.abs(eig))
    checked = 0
    for r0, r1 in zip(res[:-1], res[1:]):
        if 1e-7 < r0 < 0.02:
            assert r1 <= 24 * (r0 / lam)**2 + 1e-13
            checked += 1
    assert checked > 0

# independent minimiser, started from a bare step
options = dict(maxiter=5000, maxfun=20000, ftol=1e-15, gtol=1e-9)
step_start = np.where(SITES > 0, 1.0, -1.0)
other = minimize(energy, step_start, args=(k,), jac=gradient,
                 method="L-BFGS-B", options=options)
assert abs(other.fun - e_bond) < 1e-8


# ---- lowest energy with u_0 = 0 is the site-centred wall -------------------
def relax_with_zero(start):
    def fun(x):
        u = np.insert(x, MID, 0.0)
        return energy(u, k), np.delete(gradient(u, k), MID)
    return minimize(fun, np.delete(start, MID), jac=True,
                    method="L-BFGS-B", options=options).fun


for _ in range(20):
    start = rng.uniform(-1.5, 1.5, N)
    assert relax_with_zero(start) > e_site - 1e-8
    positive = np.abs(start) + 0.05
    assert abs(relax_with_zero(positive) - e_site) < 1e-7
rest = np.delete(np.delete(hessian(site, k), MID, 0), MID, 1)
assert np.linalg.eigvalsh(rest)[0] > 0
assert np.all(site[MID + 1:] > 0)


def half_energy(v):              # half chain beside u_0 = 0, in v = u^2
    u = np.sqrt(np.insert(v, 0, 0.0))
    return np.sum((1 - u[1:]**2)**2) + 0.5 * k * np.sum(np.diff(u)**2)


for _ in range(300):
    va, vb = rng.uniform(0, 2, (2, HALF))
    assert half_energy((va + vb) / 2) < (half_energy(va) + half_energy(vb)) / 2


# ---- descent from the saddle reaches both neighbouring minima --------------
def descend(u, force=0.0, steps=4000, rate=0.05):
    track = [energy(u, k) - force * u.sum()]
    for _ in range(steps):
        u = u - rate * (gradient(u, k) - force)
        track.append(energy(u, k) - force * u.sum())
    return u, np.array(track)


unstable = vec_site[:, 0] * np.sign(vec_site[MID, 0])
bond_left = -bond[::-1]          # wall one spacing to the left
for sign, target in ((-1, bond), (1, bond_left)):
    end, track = descend(site + sign * 0.01 * unstable)
    assert np.max(np.abs(end - target)) < 1e-7
    assert np.all(np.diff(track) < 1e-12)


# ---- depinning force: largest force that a pinned wall can balance ---------
def balancing_force(s):
    t = s / bond[MID]
    u = (1 - t) * site + t * bond
    u[MID] = s
    force = 0.0
    for _ in range(60):
        r = gradient(u, k) - force
        if np.linalg.norm(r) < 1e-11:
            return force
        jac = hessian(u, k)
        jac[:, MID] = -1.0       # unknown at this place is the force
        change = np.linalg.solve(jac, -r)
        force += change[MID]
        change[MID] = 0.0
        u = u + change
    raise AssertionError("force iteration did not converge")


fold = minimize_scalar(lambda s: -balancing_force(s), method="bounded",
                       bounds=(bond[MID], 0.0), options=dict(xatol=1e-8))
f_depin = -fold.fun
assert descend(bond, 0.98 * f_depin)[0][MID] < 0
assert descend(bond, 1.02 * f_depin)[0][MID] > 0

# ---- other coupling ratios, weak-coupling series, continuum limit ----------
table = []
for ratio in (0.1, 0.5, 1.0, 2.0, 4.0):
    us, ub = newton_wall(0.0, ratio)[0], newton_wall(0.5, ratio)[0]
    ls = np.linalg.eigvalsh(hessian(us, ratio))
    lb = np.linalg.eigvalsh(hessian(ub, ratio))
    assert lb[0] > 1e-10 and ls[0] < -1e-10 and ls[1] > 0
    eb, es = energy(ub, ratio), energy(us, ratio)
    table.append((ratio, eb, es - eb, lb[0], ls[0]))
assert np.all(np.diff([row[2] for row in table]) < 0)
continuum = 8 / 3 * np.sqrt(table[-1][0] / 2)
assert abs(table[-1][1] / continuum - 1) < 0.03


def series_remainders(q):
    eb = energy(newton_wall(0.5, q)[0], q)
    es = energy(newton_wall(0.0, q)[0], q)
    return np.array([eb - (2 * q - q**2 / 2), es - (1 + q - q**2 / 8),
                     es - eb - (1 - q + 3 * q**2 / 8)])


growth = series_remainders(0.02) / series_remainders(0.01)
assert np.all((growth > 7) & (growth < 9))      # third-order remainders
series_barrier = 1 - k + 3 * k**2 / 8

# ---- conversion to laboratory units ----------------------------------------
eV = const.e
dipole = Ps * edge**3 / eV                      # e m, equals eV per (V/m)
to_mJ = eV / edge**2 * 1e3                      # eV per cell -> mJ/m2
field_depin = f_depin * V0 / dipole             # V/m

# ---- neglected: the wall moves by steps, not rigidly -----------------------
NY = 16
window = slice(MID - 6, MID + 7)


def sheet_energy(x):
    u = x.reshape(NY, 13)
    g = 4 * u * (u**2 - 1)
    dx, dy = np.diff(u, axis=1), np.diff(u, axis=0)
    g[:, :-1] -= k * dx
    g[:, 1:] += k * dx
    g[:-1] -= k * dy
    g[1:] += k * dy
    e = np.sum((1 - u**2)**2) + 0.5 * k * (np.sum(dx**2) + np.sum(dy**2))
    return e, g.ravel()


flat = np.tile(bond[window], (NY, 1))
stepped = flat.copy()
stepped[NY // 2:] = bond_left[window]
relaxed = [minimize(sheet_energy, a.ravel(), jac=True, method="L-BFGS-B",
                    options=options) for a in (flat, stepped)]
final = relaxed[1].x.reshape(NY, 13)
assert final[0, 6] < 0 < final[-1, 6]           # the step is still there
step_energy = (relaxed[1].fun - relaxed[0].fun) * V0
assert 0 < step_energy < 2 * K
drive = 0.5e8                                   # V/m
gain = 2 * dipole * drive                       # eV per advanced cell
nucleus = 4 * step_energy**2 / gain
m_grid = np.linspace(0, 20, 200001)
assert abs(np.max(4 * m_grid * step_energy - m_grid**2 * gain) - nucleus) < 1e-6
eps_film, eps_layer = 30.0, 20.0                # rough permittivities
face_charge = 2 * Ps * edge**2
coulomb = face_charge**2 / (4 * np.pi * const.epsilon_0 * eps_film * edge) / eV

# ---- neglected: temperature ------------------------------------------------
T = 300.0
kT = const.k * T / eV
variance = kT / V0 * np.diag(np.linalg.inv(hessian(bond, k)))
bulk_var, wall_var = variance[6], variance[MID]
depth_factor = (1 - 3 * bulk_var)**2
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
weights = weights / weights.sum()
u_grid = np.linspace(0, 1.2, 12001)
smeared = ((1 - (u_grid[:, None] + np.sqrt(bulk_var) * nodes)**2)**2) @ weights
assert abs(smeared[0] - smeared.min() - depth_factor) < 1e-6

# ---- neglected: tunnelling, depolarisation, breakdown ----------------------
oxygens, shift = 4, 0.05e-9                     # rough: moving ions, distance
inertia = oxygens * 16 * const.atomic_mass * shift**2
omega = np.sqrt(-eig_site[0] * V0 * eV / inertia)
T_cross = const.hbar * omega / (2 * np.pi * const.k)
t_film, t_layer = 10e-9, 0.5e-9
E_dep = Ps * t_layer / (const.epsilon_0 * (eps_film * t_layer
                                           + eps_layer * t_film))
fields = np.linalg.solve([[const.epsilon_0 * eps_film,
                           -const.epsilon_0 * eps_layer],
                          [t_film, t_layer]], [-Ps, 0.0])
assert abs(-fields[0] / E_dep - 1) < 1e-10      # displacement and short circuit
breakdown = 4e8                                 # V/m, rough
patch_cells = (10e-9 / edge)**2

# ---- output ----------------------------------------------------------------
print(f"well depth V0 = {V0:.3f} eV, coupling K = {K:.3f} eV, k = {k:.2f}")
print(f"cell edge = {edge*1e9:.2f} nm, Ps = {Ps*100:.0f} uC/cm2")
print(f"cells in chain = {N}")
print(f"continuum half-width w = {np.sqrt(k/2):.3f} spacings"
      f" = {np.sqrt(k/2)*edge*1e9:.3f} nm")
print("Newton residuals, site (V0):", " ".join(f"{r:.1e}" for r in res_site))
print("Newton residuals, bond (V0):", " ".join(f"{r:.1e}" for r in res_bond))
print("site wall u_0..u_3:", " ".join(f"{x:.5f}" for x in site[MID:MID+4] + 0.0))
print("bond wall u_1..u_4:", " ".join(f"{x:.5f}" for x in bond[MID+1:MID+5]))
print("lowest 2 eigenvalues, site (eV):",
      " ".join(f"{x*V0:.5f}" for x in eig_site[:2]))
print("lowest 2 eigenvalues, bond (eV):",
      " ".join(f"{x*V0:.5f}" for x in eig_bond[:2]))
print(f"E_site = {e_site*V0:.6f} eV per lateral cell")
print(f"E_bond = {e_bond*V0:.6f} eV per lateral cell"
      f" = {e_bond*V0*to_mJ:.1f} mJ/m2")
print(f"Peierls barrier = {barrier*V0:.6f} eV per lateral cell"
      f" = {barrier*V0*to_mJ:.1f} mJ/m2")
print(f"second-order series for barrier = {series_barrier*V0:.6f} eV")
print(f"cell dipole p = {dipole*1e9:.4f} e nm")
print(f"depinning force pE = {f_depin*V0:.5f} eV at u_0 = {fold.x:.4f}")
print(f"depinning field = {field_depin/1e8:.3f} MV/cm")
print("table: k, E_bond/V0, barrier/V0, lowest eig bond/V0, site/V0")
for row in table:
    print(f"  {row[0]:.1f}  {row[1]:.5f}  {row[2]:.3e}  {row[3]:.3e}  {row[4]:.3e}")
print(f"continuum wall energy at k = {table[-1][0]:.1f}: {continuum:.5f} V0")
print(f"rigid shift of 10 nm x 10 nm wall: {patch_cells:.0f} cells,"
      f" {patch_cells*barrier*V0:.1f} eV")
print(f"step energy = {step_energy:.4f} eV per cell length")
print(f"drive field = {drive/1e8:.2f} MV/cm, gain = {gain:.4f} eV per cell")
print(f"square nucleus, estimate from straight steps: side {2*step_energy/gain:.2f} cells,"
      f" energy {nucleus:.3f} eV")
print(f"relative permittivity: film {eps_film:.0f}, layer {eps_layer:.0f}")
print(f"Coulomb scale of charged edge faces = {coulomb:.3f} eV")
print(f"kT at {T:.0f} K = {kT:.5f} eV")
print(f"harmonic single-chain rms fluctuation of u: bulk {np.sqrt(bulk_var):.3f},"
      f" wall cell {np.sqrt(wall_var):.3f}")
print(f"thermal factor on well depth, from harmonic bulk variance = {depth_factor:.3f}")
print(f"moving oxygens = {oxygens}, displacement = {shift*1e9:.3f} nm")
print(f"unstable frequency omega = {omega:.3e} rad/s")
print(f"tunnelling crossover temperature = {T_cross:.1f} K")
print(f"film {t_film*1e9:.1f} nm, interface layer {t_layer*1e9:.1f} nm")
print(f"single-domain depolarising field = {E_dep/1e8:.2f} MV/cm")
print(f"rough breakdown field = {breakdown/1e8:.1f} MV/cm,"
      f" depinning/breakdown = {field_depin/breakdown:.2f}")
print("all good")
```

Output:

```
well depth V0 = 0.100 eV, coupling K = 0.050 eV, k = 0.50
cell edge = 0.50 nm, Ps = 50 uC/cm2
cells in chain = 41
continuum half-width w = 0.500 spacings = 0.250 nm
Newton residuals, site (V0): 2.7e-01 9.1e-03 1.2e-05 1.9e-11 1.7e-15
Newton residuals, bond (V0): 9.0e-01 2.8e-01 1.1e-02 2.0e-05 6.9e-11 1.6e-15
site wall u_0..u_3: -0.00000 0.93947 0.99661 0.99981
bond wall u_1..u_4: 0.87564 0.99300 0.99961 0.99998
lowest 2 eigenvalues, site (eV): -0.30471 0.74044
lowest 2 eigenvalues, bond (eV): 0.56213 0.65842
E_site = 0.147060 eV per lateral cell
E_bond = 0.088286 eV per lateral cell = 56.6 mJ/m2
Peierls barrier = 0.058774 eV per lateral cell = 37.7 mJ/m2
second-order series for barrier = 0.059375 eV
cell dipole p = 0.3901 e nm
depinning force pE = 0.09024 eV at u_0 = -0.5062
depinning field = 2.313 MV/cm
table: k, E_bond/V0, barrier/V0, lowest eig bond/V0, site/V0
  0.1  0.19506  9.037e-01  7.493e+00  -3.802e+00
  0.5  0.88286  5.877e-01  5.621e+00  -3.047e+00
  1.0  1.56363  3.254e-01  3.685e+00  -2.211e+00
  2.0  2.51358  8.959e-02  1.319e+00  -9.974e-01
  4.0  3.69948  7.328e-03  1.474e-01  -1.409e-01
continuum wall energy at k = 4.0: 3.77124 V0
rigid shift of 10 nm x 10 nm wall: 400 cells, 23.5 eV
step energy = 0.0656 eV per cell length
drive field = 0.50 MV/cm, gain = 0.0390 eV per cell
square nucleus, estimate from straight steps: side 3.37 cells, energy 0.442 eV
relative permittivity: film 30, layer 20
Coulomb scale of charged edge faces = 0.234 eV
kT at 300 K = 0.02585 eV
harmonic single-chain rms fluctuation of u: bulk 0.170, wall cell 0.205
thermal factor on well depth, from harmonic bulk variance = 0.834
moving oxygens = 4, displacement = 0.050 nm
unstable frequency omega = 1.356e+13 rad/s
tunnelling crossover temperature = 16.5 K
film 10.0 nm, interface layer 0.5 nm
single-domain depolarising field = 1.31 MV/cm
rough breakdown field = 4.0 MV/cm, depinning/breakdown = 0.58
all good
```
